# The Nucleation Barrier of a Dislocation Half-Loop in a Strained Film

## Scaling and its single loophole

Linear elasticity contains no length. A dislocation half-loop of radius $R$ and Burgers length $b$ therefore costs an energy of order $\mu b^2R$, where $\mu$ is the shear modulus. A misfit strain of magnitude $\varepsilon$ does work of order $\mu\varepsilon bR^2$ as the loop opens. The two balance at $R\sim b/\varepsilon$, where both are of order $\mu b^3/\varepsilon$. The barrier would thus vary as $1/\varepsilon$, were it not for a second length: the elastic energy of a sharp dislocation diverges at its core, and a core width $\zeta$ must cut it off. The ratio $R/\zeta$ enters through a logarithm. What follows determines this logarithm and how strongly it bends the law.

The film and substrate are one isotropic elastic half-space, $z<0$, with Poisson ratio $\nu$ and a flat, traction-free surface. The loop is a semicircle centred on the surface. It lies on a glide plane with unit normal $\mathbf n$, at angle $\alpha$ to the surface, and stays inside the uniformly strained film, whose thickness must exceed $R\sin\alpha$. The formulas hold in any consistent units, atomic units included.

## Stress and energy of a slipped area

Consider first an infinite crystal. Slip by $\mathbf b$ over part of a plane is a stress-free strain $\varepsilon^*$, with transform
$$\varepsilon^*_{ij}(\mathbf K)=\tfrac12(b_in_j+b_jn_i)\,s(\mathbf K), \tag{1}$$
where $s$ is the transform of a function equal to one on the slipped area. The elastic strain is $\eta=\epsilon-\varepsilon^*$, where $\epsilon_{ij}=\tfrac i2(K_iu_j+K_ju_i)$ derives from a displacement $\mathbf u$.

Let $P=1-\hat{\mathbf K}\hat{\mathbf K}$ project perpendicular to $\mathbf K$. Every term of $\epsilon$ contains a factor $\mathbf K$, so $P\epsilon P=0$ and $P\eta P=-e$, with $e=P\varepsilon^*P$. The other components adjust until equilibrium, $\sigma\mathbf K=0$, holds. This is plane stress. With $\lambda=2\mu\nu/(1-2\nu)$, the condition $\sigma_{KK}=0$ reads
$$2\mu\,\eta_{KK}+\lambda(\eta_{KK}-\mathrm{tr}\,e)=0\;\Rightarrow\;\eta_{KK}=\frac{\nu}{1-\nu}\,\mathrm{tr}\,e .$$
Then $\mathrm{tr}\,\eta=-\frac{1-2\nu}{1-\nu}\mathrm{tr}\,e$, and Hooke's law gives
$$\sigma=-2\mu\Big[e+\frac{\nu}{1-\nu}(\mathrm{tr}\,e)P\Big]. \tag{2}$$

The energy is $\frac12\int\sigma:\eta=-\frac12\int\sigma:\varepsilon^*$, because $\sigma\mathbf K=0$ removes the part with $\epsilon$. For the loop energy take local axes with $z$ along $\mathbf n$ and $x$ along $\mathbf b$. Put $\mathbf a=P\hat{\mathbf x}$ and $\mathbf c=P\hat{\mathbf z}$, so that $e=\frac12bs(\mathbf a\mathbf c+\mathbf c\mathbf a)$. With $\hat K_i$ the direction cosines, $a^2=1-\hat K_x^2$, $c^2=1-\hat K_z^2$ and $\mathbf a\cdot\mathbf c=-\hat K_x\hat K_z$. Hence
$$e:e^*=\tfrac12b^2|s|^2[a^2c^2+(\mathbf a\cdot\mathbf c)^2]=b^2|s|^2\big[\tfrac12\hat K_y^2+\hat K_x^2\hat K_z^2\big],$$
where the star on $e$ is complex conjugation. The trace term adds $\frac{\nu}{1-\nu}b^2|s|^2\hat K_x^2\hat K_z^2$. Since $1+\frac{\nu}{1-\nu}=\frac1{1-\nu}$, the energy density in $\mathbf K$ is $\mu b^2|s|^2[\frac12\hat K_y^2+\hat K_x^2\hat K_z^2/(1-\nu)]$.

The slip is confined to a plane, so $s$ depends only on the in-plane wavevector $\mathbf k$. The integral over $K_z$ uses
$$\int\!\frac{dK_z}{2\pi}\frac1{k^2+K_z^2}=\frac1{2k},\qquad \int\!\frac{dK_z}{2\pi}\frac{K_z^2}{(k^2+K_z^2)^2}=\frac1{4k},$$
and leaves
$$E=\mu b^2\!\int\!\frac{d^2k}{(2\pi)^2}\,\frac{|s(\mathbf k)|^2}{4k}\Big[k_y^2+\frac{k_x^2}{1-\nu}\Big]. \tag{3}$$

## The full circular loop

For a disc, $s=2\pi R\,J_1(kR)e^{-\zeta k}/k$. The exponential spreads the core: across a straight edge the slip becomes $\frac12+\frac1\pi\arctan(x/\zeta)$, so $\zeta$ is the core half-width. The angular mean of the bracket in (3) is $k^2(2-\nu)/[2(1-\nu)]$. Define
$$A=\frac{\mu b^2(2-\nu)}{8(1-\nu)} . \tag{4}$$
Then, with $x=kR$ and $p=2\zeta/R$,
$$E_{\rm full}=2\pi AR\,I(p),\qquad I(p)=\int_0^\infty\! J_1^2(x)e^{-px}dx. \tag{5}$$

To evaluate $I$, write the transform of the unit tangent around a circle twice and average over the direction of $\mathbf k$. Two points separated by angle $\varphi$ lie $2R\sin(\varphi/2)$ apart and their tangents have scalar product $\cos\varphi$, so
$$J_1^2(x)=\frac1{2\pi}\int_0^{2\pi}\!\cos\varphi\,J_0\big(2x\sin\tfrac\varphi2\big)d\varphi .$$
With $\int_0^\infty J_0(cx)e^{-px}dx=(p^2+c^2)^{-1/2}$ and $\varphi=2\theta$,
$$I=\frac2\pi\int_0^{\pi/2}\frac{1-2\sin^2\theta}{\sqrt{p^2+4\sin^2\theta}}\,d\theta .$$
For $p\ll1$ the $\sin^2\theta$ term gives $-\int\sin\theta\,d\theta=-1$. In the other term write $1=\cos\theta+(1-\cos\theta)$. The first part is $\frac12\operatorname{arsinh}(2/p)\to\frac12\ln(4/p)$. The second tends to $\frac12\int_0^{\pi/2}\tan(\theta/2)\,d\theta=\frac12\ln2$. Therefore $I\to\frac1\pi[\ln(8/p)-2]$, and
$$E_{\rm full}=2AR\Big[\ln\frac{4R}{\zeta}-2\Big],\qquad R\gg\zeta . \tag{6}$$

## Cutting the loop at the surface

Now pass a plane through the loop's centre, at angle $\alpha$ to the glide plane, and keep the lower half-space. Inversion through the centre maps the slipped disc onto itself and leaves the tensor (1) unchanged. The stress is thus even under inversion, and each half-space holds $\frac12E_{\rm full}$, whatever the inclination.

The cut plane still carries a traction $\mathbf T=\sigma\hat{\mathbf z}$ (with $\hat{\mathbf z}$ again the surface normal), which a free surface cannot support. Add a dislocation-free field $\sigma_c,\epsilon_c$ that cancels it. The total field is in equilibrium and traction-free, so $\int\sigma_{\rm tot}:\epsilon_c=0$. The full-loop field is the total minus the correction, and the cross term in its energy vanishes:
$$E_{\rm half}=\tfrac12E_{\rm full}-E_c . \tag{7}$$
Here $E_c>0$ is the energy of a half-space loaded by $\mathbf T$.

To find $E_c$ we need the surface displacement under a traction of wavevector $\mathbf q$. Take $\mathbf q$ along $x$ and measure length in $1/q$. A transverse displacement $u_y\propto e^{z}$ has $\sigma_{yz}=\mu u_y$, hence compliance $1/\mu$. For motion in the $xz$ plane, the equilibrium equation $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0$ has the decaying solution
$$u_x=i(X+\beta z)e^{ix+z},\quad u_z=(Z+\beta z)e^{ix+z},\quad X-Z=(3-4\nu)\beta .$$
Its surface tractions are $\sigma_{xz}=i\mu(X+Z+\beta)$ and $\sigma_{zz}=2\mu[Z+(1-2\nu)\beta]$.

- Normal load: $\sigma_{xz}=0$ gives $Z=-2(1-\nu)\beta$ and $\sigma_{zz}=-2\mu\beta$, so $u_z/\sigma_{zz}=(1-\nu)/\mu$.
- Tangential load: $\sigma_{zz}=0$ gives $X=2(1-\nu)\beta$ and $\sigma_{xz}=2i\mu\beta$, so $u_x/\sigma_{xz}=(1-\nu)/\mu$.

The cross compliances are $\pm i(1-2\nu)/(2\mu)$. Because $\mathbf T$ is real and even in space, $\mathbf T(\mathbf q)$ is real and the cross terms cancel. Restoring $q$, with $l,t,n$ for the longitudinal, transverse and normal components,
$$E_c=\frac12\int\!\frac{d^2q}{(2\pi)^2}\,\frac{(1-\nu)(T_l^2+T_n^2)+T_t^2}{\mu q}, \tag{8}$$
where $\mathbf T(\mathbf q)=\int\frac{dK_z}{2\pi}\sigma\hat{\mathbf z}$ follows from (2).

Does (8) contain another logarithm? Where the line meets the surface, $T\sim\mu b/r$. A ring of radius $r$ and width $dr$ contributes about $(T^2r^2/\mu)\,dr\sim\mu b^2dr$, which is integrable at small $r$. A sharp core thus gives a finite result, which by scaling must be
$$E_c=g\,\mu b^2R, \tag{9}$$
with $g$ a number set by $\nu$ and the orientation. Combining (6), (7) and (9),
$$E_{\rm half}=AR\ln\frac{R}{R_0},\qquad R_0=\frac{e^2\zeta}{4}\,e^{g\mu b^2/A}. \tag{10}$$
The free surface changes the length inside the logarithm and leaves its coefficient alone. Any other energy linear in $R$ acts likewise.

## Misfit work and the barrier

For equibiaxial strain $\varepsilon$ and $\sigma_{zz}=0$, Hooke's law gives $\epsilon_{zz}=-2\nu\varepsilon/(1-\nu)$ and in-plane stress $M\varepsilon$, with $M=2\mu(1+\nu)/(1-\nu)$. The shear stress resolved on the slip system is $\tau=SM\varepsilon$, where $S$ is the Schmid factor. The misfit stress is in equilibrium, so its interaction energy with the loop reduces to $-\int\sigma_{\rm misfit}:\varepsilon^*$. With the sign of $\mathbf b$ chosen to relieve the misfit, this is $-b\tau$ times the area $\pi R^2/2$. Hence
$$W(R)=AR\ln\frac R{R_0}-B\varepsilon R^2,\qquad B=\frac\pi2\,bSM . \tag{11}$$

At a stationary point $R^*$, define $L=1+\ln(R^*/R_0)$. Then $W'=0$ gives
$$AL=2B\varepsilon R^* . \tag{12}$$
The second derivative is $A/R^*-2B\varepsilon=(A/R^*)(1-L)$, so the maximum has $L>1$. The root with $L<1$ is a minimum at core size, where (11) does not apply. Using (12) in (11),
$$W^*=AR^*(L-1)-\tfrac12AR^*L=\tfrac12AR^*(L-2)=\frac{A^2}{4B\varepsilon}\,L(L-2). \tag{13}$$
Putting $R^*=R_0e^{L-1}$ into (12) gives $Le^{-L}=2B\varepsilon R_0/(eA)$, whose larger root is
$$L=-W_{-1}\!\Big(-\frac{2B\varepsilon R_0}{eA}\Big), \tag{14}$$
with $W_{-1}$ the lower real branch of the Lambert function. From (4) and (11), the prefactor is
$$\frac{A^2}{4B}=\frac{(2-\nu)^2}{256\pi S(1-\nu^2)}\,\mu b^3 ,$$
which confirms the opening estimate and shows that its numerical coefficient is small.

**Weak strain.** Taking the logarithm of $Le^{-L}=2B\varepsilon R_0/(eA)$ gives $L=\ln(1/\varepsilon)+\ln L+\text{const}$. As $\varepsilon\to0$, $L/\ln(1/\varepsilon)\to1$ and
$$W^*\to\frac{A^2}{4B}\,\frac{\ln^2(1/\varepsilon)}{\varepsilon}. \tag{15}$$
This is the inverse-strain law up to logarithms. The film must be thick enough for the growing $R^*$.

**The local exponent.** Since $W'(R^*)=0$, only the explicit strain dependence contributes to $dW^*/d\varepsilon=-BR^{*2}$. With (12) and (13),
$$\frac{d\ln W^*}{d\ln\varepsilon}=-\frac{B\varepsilon R^{*2}}{W^*}=-\frac{L}{L-2}=-1-\frac{2}{L-2}. \tag{16}$$
For a positive barrier the exponent is steeper than $-1$, and it approaches $-1$ only as fast as a logarithm grows. At $L=4$ it is $-2$.

**Strong strain.** The barrier vanishes at $L=2$, where $R^*=eR_0$ and $\varepsilon_0=A/(eBR_0)$. Integrating $dW^*/d\varepsilon$ near this point gives $W^*\approx eAR_0(1-\varepsilon/\varepsilon_0)$: the barrier goes to zero linearly. This end of the curve lies close to the core scale and shows a trend, not a reliable threshold.

## A film in the silicon-germanium regime

Take rough values for SiGe on Si(001): $\mu=60$ GPa, $\nu=0.25$, $b=0.39$ nm, $\zeta=0.10$ nm and $\varepsilon=0.02$. The glide plane is $(111)$ and $\mathbf b$ points along $[10\bar1]$, at 60° to the surface trace. Then $S=1/\sqrt6=0.408$ and $\sin\alpha=0.816$.

The modulus gives $\mu b^2=56.96$ eV/nm, so
$$A=56.96\times\frac{1.75}{6}=16.61\ \text{eV/nm}.$$
With $M=200$ GPa, $B=312.2$ eV/nm² and $B\varepsilon=6.244$ eV/nm². Near the line $T\sim1/r$, so $\mathbf T(\mathbf q)\sim1/q$ and the part of (8) beyond a wavenumber cutoff falls as the inverse of the cutoff. Integrating (8) up to $48/R$ and extrapolating with this law gives $g=0.118$; halving the cutoff shifts the extrapolated value by $2\times10^{-5}$. The method was also tested on a slipped strip bounded by two straight dislocations and cut along its centre line by a surface at angle $\alpha$ to the strip. For a screw, image theory requires a relief of $-(\mu b^2/4\pi)\ln\sin\alpha$ per unit length. Over this case and two edge orientations, the largest relative deviation from the image results was $1.8\times10^{-4}$.

Surface relief raises $R_0$ from 0.185 to 0.277 nm. Equation (14) gives $L=3.94$, and then
$$R^*=\frac{16.61\times3.941}{2\times6.244}=5.24\ \text{nm},$$
$$W^*=\tfrac12(16.61)(5.243)(1.941)=84.5\ \text{eV},$$
or 52.4 Å and 3.11 hartree. Maximizing the energy with the unexpanded integral (5), at the same $g$, gives 84.7 eV. The film must be thicker than 4.3 nm to contain the critical loop.

| $\varepsilon$ | $R^*$ (nm) | $W^*$ (eV) | exponent |
|---|---|---|---|
| 0.005 | 30.3 | 930 | −1.54 |
| 0.01 | 12.9 | 304 | −1.70 |
| 0.02 | 5.2 | 84.5 | −2.03 |
| 0.04 | 2.0 | 15.8 | −3.08 |

Doubling the strain from 1% to 2% divides the barrier by 3.6, not 2. Over this range the logarithm is part of the leading behaviour. Even at $\varepsilon=10^{-4}$ the exponent is $-1.24$. The ratio of $W^*$ to its limit (15) is 0.50 at 2% strain and 0.98 at $10^{-4}$. It then overshoots to about 1.08 near $10^{-10}$ and is still 1.03 at the purely formal strain $10^{-100}$.

**Can heat supply this energy?** With $10^{13}$ attempts per second at each of $10^{15}$ sites per cm², one event per cm² in 100 s requires $W^*=k_BT\ln(10^{30})$. At 850 K, $k_BT=0.0732$ eV and this is 5.06 eV. The computed barrier is about 1150 $k_BT$. The model reaches 5.06 eV at a strain of 0.054, where $R^*=1.2$ nm is only about three Burgers lengths and linear continuum theory is doubtful.

## What moves the number

The core width matters most. Differentiating (11) at fixed $R$ gives $\partial W^*/\partial\ln R_0=-AR^*=-87$ eV, as large as the barrier itself. Halving $\zeta$ raises $W^*$ to 152 eV; doubling it lowers $W^*$ to 32 eV. Equation (11) holds only elastic energy, so $\zeta$ is an effective cutoff that must also absorb the energy of the core itself. If 0.10 nm were the true half-width of an arctangent core in equilibrium, its misfit energy, $\mu b^2/4\pi$ per length for screw and $\mu b^2/[4\pi(1-\nu)]$ for edge, would add $AR$ to (11). This is the same as dividing $\zeta$ by $e$ and gives about 186 eV. The barrier is thus known to a factor of two or three, yet it remains far above 5 eV throughout this range.

The other corrections, each applied alone at 2% strain, are smaller:

- **Surface step.** Slip exposes a facet of length $2R$ and width $b\sin60°$. A rough surface energy of 1 J/m² adds 4.2 eV/nm times $R$. Creating the step gives 108 eV; erasing an equal one gives 63 eV.
- **Elastic constants.** At fixed $\nu$ and $R_0$, $W^*\propto\mu$. A range of 50 to 80 GPa gives 70 to 113 eV. Cubic anisotropy also changes the ratio $M/\mu$: for half-germanium SiGe(001), $M$ is about 160 GPa instead of 200, which alone raises the barrier to about 130 eV. An assumed 5% thermal softening gives 80 eV.
- **Loop shape.** A half-ellipse elongated along $\mathbf b$ with axis ratio 1.5 lowers the barrier to 79 eV, with the surface relief held at its circular value for equal area.
- **Finite core in the surface term.** Spreading the core in (8) at $\zeta/R^*$ reduces $g$. Wavenumbers up to $48/R^*$ already give 0.104, and the omitted ones can only add to it, so the barrier rises to at most 89 eV.

In a real SiGe film, 2% misfit corresponds to roughly half germanium, and 850 K is a plausible growth temperature. The shear modulus and Burgers length are ordinary for this system, the isotropic $M$ is somewhat high, and the core width is a model choice. The assumption most at risk is the perfect, uniformly strained surface. Roughness, particles and existing defects concentrate stress or supply dislocation line. If a concentrator doubled the strain over the whole critical loop, the table shows that the barrier would fall from 84.5 to 15.8 eV, still too high at 850 K. Reaching 5.06 eV would take a factor of about 2.7 for the perfect loop, and about 2.5 for the leading partial discussed below, subject to the continuum doubt above. Within this model, then, a flat SiGe film at 2% strain does not nucleate perfect half-loops thermally, and relaxation there calls for strong concentrators or pre-existing sources.

The model leaves out dissociation. A partial dislocation has a Burgers length of only $b/\sqrt3$, but it trails a stacking fault whose energy opposes the misfit work. In a compressed film such as SiGe on Si(001), the 30° partial leads. With a rough fault energy of 0.06 J/m² its barrier is about 59 eV, still far out of thermal reach. In a film under tension the 90° partial leads, with a larger Schmid factor, and the same estimate gives only about 7 eV. That value is very sensitive to the core: halving $\zeta$ gives about 18 eV, and doubling it brings the barrier close to zero; adding the core misfit energy gives about 24 eV. The conclusion above should therefore not be carried over to tensile films.

If the film is thinner than $R^*\sin\alpha$, the loop meets the interface before reaching its critical size. Further growth into an unstrained substrate gains no misfit work, so (11) no longer describes the path and (13) is not its barrier.

## Values computed for the example and the checks

```
shear modulus 60 GPa, Poisson ratio 0.25
Burgers length 0.39 nm, core half-width 0.10 nm
misfit strain 0.020, temperature 850 K, kT 0.0732 eV
Schmid factor 0.4082, sin(plane-surface angle) 0.8165
biaxial modulus M 200.0 GPa
resolved shear stress 1.633 GPa
mu b^2 56.96 eV/nm
line factor A 16.613 eV/nm
work factor B 312.20 eV/nm^2, B eps 6.244 eV/nm^2
surface relief g 0.11804 (units mu b^2 R)
g from half the cutoff 0.11806, shift -0.00002
worst relative error, straight-line image test 1.8e-04
R0 without surface relief 0.1847 nm
R0 with surface relief 0.2769 nm
L at the barrier 3.9411
critical radius 5.243 nm = 52.43 angstrom
barrier 84.54 eV = 3.107 hartree
numerical maximum: radius 5.241 nm, barrier 84.66 eV
local exponent: formula -2.030, numerical -2.026
film thickness needed 4.28 nm
strain, radius nm, barrier eV, L, exponent:
  0.0001  2711.08  184423.11  10.189  -1.244
  0.0050  30.31  930.43  5.696  -1.541
  0.0100  12.88  303.74  4.840  -1.704
  0.0200  5.24  84.54  3.941  -2.030
  0.0300  3.00  34.47  3.383  -2.446
  0.0400  1.97  15.76  2.963  -3.078
barrier ratio, strain 0.01 to 0.02: 3.593
4 B eps W*/(A ln(1/eps))^2 at eps 1e-10, 1e-30, 1e-100:
  1.0753, 1.0566, 1.0272
strain of zero barrier 0.0707, radius there 0.753 nm
attempts 1e+13 /s, sites 1e+15 /cm2, time 100 s
accessible barrier 5.06 eV, W*/kT 1154
strain for accessible barrier 0.0538
  critical radius there 1.233 nm
core half-width halved 151.87 eV, doubled 31.51 eV
g with finite core 0.10374, barrier 88.84 eV
surface energy 1.0 J/m2, step term 4.22 eV/nm
step created 107.59 eV, step erased 63.40 eV
modulus 50 GPa: 70.45 eV
modulus 80 GPa: 112.72 eV
thermal softening 5%: 80.31 eV
best ellipse: axis ratio 1.532, barrier 78.66 eV
```
